# Self-discharge of an isolated capacitor by Fowler–Nordheim tunnelling: a numerical check

```python
"""Self-discharge of an isolated capacitor by Fowler-Nordheim tunnelling.

Result under test: if eps*dF/dt = -A*F**2*exp(-B/F) and F(0) = F0, then
    F(t) = B / log(exp(B/F0) + A*B*t/eps).
F: field magnitude in the insulator; eps: its permittivity; t: time;
A, B: Fowler-Nordheim constants from barrier height phi and tunnelling mass.
tau = eps*exp(B/F0)/(A*B) is the time scale of the logarithmic decay.
Internal quantities are in SI units, except energies named _eV and the
scaled field inside the ODE solver; printed units are stated.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid

e, hbar, m_e, k_B = const.e, const.hbar, const.m_e, const.k
MV_CM = 1.0e8                 # V/m in one MV/cm
A_CM2 = 1.0e4                 # A/m^2 in one A/cm^2

# Rough typical parameters of thermal SiO2 on silicon
phi_eV, mass_ratio, eps_r, thickness = 3.1, 0.42, 3.9, 10e-9
eps_r_optical = 2.1           # fast response, used for the image force
fermi_depth_eV = 0.2          # rough depth of the electron sea in silicon
breakdown_field = 10 * MV_CM  # rough
leak_resistivity = 1.0e14     # ohm m, trial value
F0 = 9 * MV_CM
phi, m_ox, eps = phi_eV * e, mass_ratio * m_e, eps_r * const.epsilon_0

A = e**3 * m_e / (16 * np.pi**2 * hbar * m_ox * phi)
B = 4 * np.sqrt(2 * m_ox) * phi**1.5 / (3 * e * hbar)
tau = eps / (A * B) * np.exp(B / F0)


def fn_current(field):
    return A * field**2 * np.exp(-B / field)


def closed_field(time, start=F0, prefactor=A):
    return B / np.log(np.exp(B / start) + prefactor * B * time / eps)


def integrated_field(times, current, start=F0):
    """Integrate eps*dF/dt = -current(F) on a stretched time axis."""
    t_ref = 1.0e-6            # arbitrary stretching scale in seconds
    s_values = np.log1p(np.asarray(times) / t_ref)

    def slope(s, y):
        return [-t_ref * np.exp(s) * current(y[0] * MV_CM) / (eps * MV_CM)]

    run = solve_ivp(slope, (0.0, s_values[-1]), [start / MV_CM],
                    method="DOP853", t_eval=s_values, rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[0] * MV_CM


nodes, weights = np.polynomial.legendre.leggauss(300)
theta, theta_weights = nodes * np.pi / 2, weights * np.pi / 2


def wkb_exponent(field, image_strength=0.0):
    """WKB exponent at the Fermi level by quadrature of the barrier."""
    root = np.sqrt(phi**2 - 4 * e * field * image_strength)
    x_in, x_out = (phi - root) / (2 * e * field), (phi + root) / (2 * e * field)
    half = (x_out - x_in) / 2
    x = (x_in + x_out) / 2 + half * np.sin(theta)
    barrier = np.maximum(phi - e * field * x - image_strength / x, 0.0)
    action = np.sum(theta_weights * half * np.cos(theta) * np.sqrt(barrier))
    return 2 * np.sqrt(2 * m_ox) / hbar * action


def supply_current(field, temperature, depth_eV=3.0):
    """Current from the energy integral of supply times WKB transmission."""
    energy = np.linspace(-depth_eV, phi_eV + 0.5, 8001) * e
    if temperature == 0:
        supply = np.maximum(-energy, 0.0)
    else:
        kT = k_B * temperature
        supply = kT * np.logaddexp(0.0, -energy / kT)
    barrier = np.maximum(phi - energy, 0.0)
    exponent = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * hbar * e * field)
    integral = trapezoid(supply * np.exp(-exponent), energy)
    return e * m_e / (2 * np.pi**2 * hbar**3) * integral


# Symbolic check: differential equation and initial condition
ts, As, Bs, es, Fs = sp.symbols("t A B eps F0", positive=True)
F_sym = Bs / sp.log(sp.exp(Bs / Fs) + As * Bs * ts / es)
residual = es * sp.diff(F_sym, ts) + As * F_sym**2 * sp.exp(-Bs / F_sym)
assert sp.simplify(residual) == 0
assert sp.simplify(F_sym.subs(ts, 0) - Fs) == 0

# Numerical integration of the charge balance against the closed form
ten_years = 10 * const.year
times = np.array([1e-3, 1.0, 3600.0, ten_years])
time_names = ["1 ms", "1 s", "1 h", "10 years"]
F_num = integrated_field(times, fn_current)
F_closed = closed_field(times)
closed_error = np.max(np.abs(F_num / F_closed - 1))
assert closed_error < 1e-6

# Barrier exponent and current prefactor from their defining integrals
assert abs(wkb_exponent(F0) / (B / F0) - 1) < 1e-6
for field in (F0, F0 / 2):
    ratio = supply_current(field, 0) / fn_current(field)
    # leading correction is -F/B; the remainder is of second order in F/B
    assert abs(ratio - (1 - field / B)) < 3 * (field / B)**2
supply_ratio = supply_current(F0, 0) / fn_current(F0)

# Thermal enhancement of the linearized exponent
c_slope = 3 * B / (2 * phi * F0)
angle = np.pi * c_slope * k_B * 300
thermal_formula = angle / np.sin(angle)
thermal_integral = supply_current(F0, 300) / supply_current(F0, 0)
# curvature of the exponent in energy leaves a difference of order F/B
assert abs(thermal_integral / thermal_formula - 1) < 0.02

# Consequences, tested on the numerically integrated discharge
J_num = fn_current(F_num)
assert np.allclose(J_num, eps * F_num**2 / (B * (times + tau)), rtol=1e-4)
t_half = tau * np.expm1(B / F0)
assert abs(integrated_field([t_half], fn_current)[0] / (F0 / 2) - 1) < 1e-6
initial_time = eps * F0 / fn_current(F0)
assert abs(initial_time / (tau * B / F0) - 1) < 1e-9
log_slope = np.log(J_num[2] / J_num[1]) / np.log(times[2] / times[1])
assert abs(log_slope + 1 + (F_num[1] + F_num[2]) / B) < 2e-3
F_low_start = integrated_field(times, fn_current, start=8 * MV_CM)
gap = F_num - F_low_start
assert gap[1] < 0.01 * (F0 - 8 * MV_CM) and gap[0] > 10 * gap[1]
F_tenfold = integrated_field(times, lambda f: 10 * fn_current(f))[-1]
shift_tenfold = F_num[-1] - F_tenfold
decade_loss = F_num[-1] - integrated_field([10 * ten_years], fn_current)[0]
estimate = np.log(10) * F_num[-1]**2 / B
assert abs(shift_tenfold / estimate - 1) < 0.1
assert abs(decade_loss / estimate - 1) < 0.1

# Neglected effects, one at a time; the rows from supply_current also
# include the curvature of the exponent in energy
image_strength = e**2 / (16 * np.pi * eps_r_optical * const.epsilon_0)


def image_current(field):
    return A * field**2 * np.exp(-wkb_exponent(field, image_strength))


effects = {
    "thermal-field, 300 K": lambda f: supply_current(f, 300),
    "thermal-field, 358 K": lambda f: supply_current(f, 358),
    "image force, ideal conductor": image_current,
    "shallow Fermi sea, barrier and prefactor unchanged, 0 K": lambda f: supply_current(f, 0, fermi_depth_eV),
}
effect_rows = []
for name, current in effects.items():
    F_late = integrated_field(times, current)[-1]
    effect_rows.append((name, current(F0) / fn_current(F0),
                        current(F_num[-1]) / fn_current(F_num[-1]), F_late))
    assert F_late * thickness > phi_eV      # Fermi-level exit inside oxide
    if name.startswith("shallow"):
        assert F_late > F_num[-1]
    else:
        assert F_late < F_num[-1]

F_leak = integrated_field(times[:3],
                          lambda f: fn_current(f) + f / leak_resistivity)
assert np.all(F_leak < F_num[:3])
equal_resistivity = F_num / J_num
F_direct = phi_eV / thickness
t_direct = eps / (A * B) * (np.exp(B / F_direct) - np.exp(B / F0))
assert abs(closed_field(t_direct) / F_direct - 1) < 1e-9
assert t_direct > ten_years and F0 < breakdown_field
injected = eps * (F0 - F_num[-1])
trap_shift = 0.01 * injected / eps

print(f"Barrier height: {phi_eV:.2f} eV; tunnelling mass: {mass_ratio:.2f} m_e")
print(f"Relative permittivity: {eps_r:.2f}; thickness: {thickness*1e9:.1f} nm")
print(f"Permittivity: {eps/100:.4e} F/cm")
print(f"A: {A:.4e} A/V^2")
print(f"B: {B/MV_CM:.2f} MV/cm")
print(f"Initial field: {F0/MV_CM:.2f} MV/cm; B/F0: {B/F0:.3f}")
print(f"Initial oxide voltage: {F0*thickness:.2f} V")
print(f"Initial plate charge: {eps*F0*100:.3f} uC/cm2")
print(f"Initial current: {fn_current(F0)/A_CM2:.3e} A/cm2")
print(f"tau: {tau*1e3:.4f} ms")
print(f"Initial relaxation time F0/|dF/dt|: {initial_time*1e3:.3f} ms")
for name, field, current in zip(time_names, F_closed, fn_current(F_closed)):
    print(f"After {name}: F = {field/MV_CM:.3f} MV/cm, "
          f"V = {field*thickness:.3f} V, J = {current/A_CM2:.3e} A/cm2")
print(f"Charge fraction left after 10 years: {F_closed[-1]/F0:.3f}")
print(f"Half-charge time: {t_half:.3e} s = {t_half/const.year:.2f} years")
print(f"Largest relative error, closed form vs ODE: {closed_error:.1e}")
print(f"Slope d ln J/d ln t from 1 s to 1 h: {log_slope:.4f}")
print(f"Field gap, starts 9 and 8 MV/cm, at 1 ms: {gap[0]/MV_CM:.4f} MV/cm")
print(f"Field gap, starts 9 and 8 MV/cm, at 1 s: {gap[1]/MV_CM:.5f} MV/cm")
print(f"Field loss from 10 to 100 years: {decade_loss/MV_CM:.3f} MV/cm")
print(f"10-year field drop if A is tenfold: {shift_tenfold/MV_CM:.3f} MV/cm")
print(f"Estimate F^2 ln(10)/B at 10 years: {estimate/MV_CM:.3f} MV/cm")
print(f"Supply integral / FN law at F0, 0 K: {supply_ratio:.4f}")
print(f"Thermal factor at F0, 300 K, formula: {thermal_formula:.4f}")
print(f"Thermal factor at F0, 300 K, integral: {thermal_integral:.4f}")
print("Neglected effects: J ratio to FN law at F0 and at the")
print("10-year FN field; then the 10-year field with that effect")
for name, ratio_start, ratio_late, F_late in effect_rows:
    print(f"  {name}: {ratio_start:.3f}, {ratio_late:.3f}; "
          f"{F_late/MV_CM:.3f} MV/cm")
print(f"Image force uses relative permittivity {eps_r_optical:.2f}")
print(f"Fermi sea depth used: {fermi_depth_eV:.2f} eV")
print(f"Trial leak resistivity: {leak_resistivity*100:.1e} ohm cm")
print(f"Leak relaxation time: {leak_resistivity*eps:.1f} s")
for name, field in zip(time_names[:3], F_leak):
    print(f"  Field with leak after {name}: {field/MV_CM:.3f} MV/cm")
for name, resistivity in zip(time_names[1:], equal_resistivity[1:]):
    print(f"Leak equals FN at {name} for {resistivity*100:.2e} ohm cm")
print(f"Rough breakdown field: {breakdown_field/MV_CM:.0f} MV/cm; "
      f"F0 is {F0/breakdown_field:.2f} of it")
print(f"Charge injected in 10 years: {injected*100:.3f} uC/cm2")
print(f"Largest field shift, 1% trapped: {trap_shift/MV_CM:.4f} MV/cm")
print(f"Direct tunnelling begins at: {F_direct/MV_CM:.2f} MV/cm")
print(f"FN-law time to reach it: {t_direct/const.year:.2e} years")
print("checks complete")
```

Running it gives:

```
Barrier height: 3.10 eV; tunnelling mass: 0.42 m_e
Relative permittivity: 3.90; thickness: 10.0 nm
Permittivity: 3.4531e-13 F/cm
A: 1.1839e-06 A/V^2
B: 241.63 MV/cm
Initial field: 9.00 MV/cm; B/F0: 26.847
Initial oxide voltage: 9.00 V
Initial plate charge: 3.108 uC/cm2
Initial current: 2.100e-04 A/cm2
tau: 0.5513 ms
Initial relaxation time F0/|dF/dt|: 14.802 ms
After 1 ms: F = 8.666 MV/cm, V = 8.666 V, J = 6.918e-05 A/cm2
After 1 s: F = 7.034 MV/cm, V = 7.034 V, J = 7.067e-08 A/cm2
After 1 h: F = 5.680 MV/cm, V = 5.680 V, J = 1.281e-11 A/cm2
After 10 years: F = 4.481 MV/cm, V = 4.481 V, J = 9.100e-17 A/cm2
Charge fraction left after 10 years: 0.498
Half-charge time: 2.518e+08 s = 7.99 years
Largest relative error, closed form vs ODE: 4.8e-11
Slope d ln J/d ln t from 1 s to 1 h: -1.0521
Field gap, starts 9 and 8 MV/cm, at 1 ms: 0.6823 MV/cm
Field gap, starts 9 and 8 MV/cm, at 1 s: 0.00310 MV/cm
Field loss from 10 to 100 years: 0.184 MV/cm
10-year field drop if A is tenfold: 0.184 MV/cm
Estimate F^2 ln(10)/B at 10 years: 0.191 MV/cm
Supply integral / FN law at F0, 0 K: 0.9654
Thermal factor at F0, 300 K, formula: 1.2128
Thermal factor at F0, 300 K, integral: 1.2198
Neglected effects: J ratio to FN law at F0 and at the
10-year FN field; then the 10-year field with that effect
  thermal-field, 300 K: 1.178, 2.430; 4.409 MV/cm
  thermal-field, 358 K: 1.287, 4.099; 4.364 MV/cm
  image force, ideal conductor: 12.978, 16.204; 4.260 MV/cm
  shallow Fermi sea, barrier and prefactor unchanged, 0 K: 0.723, 0.952; 4.486 MV/cm
Image force uses relative permittivity 2.10
Fermi sea depth used: 0.20 eV
Trial leak resistivity: 1.0e+16 ohm cm
Leak relaxation time: 3453.1 s
  Field with leak after 1 ms: 8.666 MV/cm
  Field with leak after 1 s: 7.033 MV/cm
  Field with leak after 1 h: 2.196 MV/cm
Leak equals FN at 1 s for 9.95e+13 ohm cm
Leak equals FN at 1 h for 4.43e+17 ohm cm
Leak equals FN at 10 years for 4.92e+22 ohm cm
Rough breakdown field: 10 MV/cm; F0 is 0.90 of it
Charge injected in 10 years: 1.560 uC/cm2
Largest field shift, 1% trapped: 0.0452 MV/cm
Direct tunnelling begins at: 3.10 MV/cm
FN-law time to reach it: 2.71e+11 years
checks complete
```
